# Valence-edge and band-offset shifts from a Hubbard correction on oxygen 2p

Suppose that a semilocal calculation places the valence edge of a gate oxide too high, and that a Hubbard correction $U$ on oxygen 2p is added to lower it. Without a formula for the shift, two errors are easy to make. The correction energy vanishes for filled orbitals, which suggests that the edge does not move. Or the edge is taken to move by the full $U$, which for filled orbitals is too large by at least a factor of two. An error of an electronvolt in the edge is an error of an electronvolt in the hole barrier. The theorem below gives the shift, $-U/2$ times the 2p weight of the edge, and states a meaning of "filled" under which the same number passes unchanged into the band offset.

## Setting and assumptions

The electrons are described by a mean-field Hamiltonian $H[\rho]$ that depends on the one-particle density matrix $\rho$. The system is insulating and closed-shell. For each spin, $\rho$ projects on the occupied states, so $\rho^2=\rho$. The corrected orbitals $|Im\rangle$ (oxygen atom $I$, 2p orbital $m$) are fixed and orthonormal. Define

$$P=\sum_{Im}|Im\rangle\langle Im|,\qquad n^{I}_{mm'}=\langle Im|\rho|Im'\rangle .$$

The Dudarev energy, with $U>0$, is

$$E_U=\frac U2\sum_{I\sigma}\mathrm{Tr}\left(n^{I\sigma}-n^{I\sigma}n^{I\sigma}\right).$$

The spin label is dropped from here on, because the two spins behave alike. The edge weight is $w=\langle\psi_v|P|\psi_v\rangle$, where $\psi_v$ is the normalized state at the valence edge $E_v$.

**Strict filling** means $n^I=1$ for every corrected atom, including those at the interface. Then each corrected orbital lies wholly in the occupied space. Indeed, since $1-\rho$ is a projector,

$$\|(1-\rho)|Im\rangle\|^2=\langle Im|(1-\rho)|Im\rangle=1-1=0 ,$$

so $\rho|Im\rangle=|Im\rangle$.

The offsets on silicon are counted as positive barriers:

$$\mathrm{VBO}=E_v^{\rm Si}-E_v^{\rm ox},\qquad \mathrm{CBO}=E_c^{\rm ox}-E_c^{\rm Si}.$$

All four edges refer to one electrostatic scale, fixed by the potential across the interface. Silicon receives no Hubbard correction.

## Theorem

Let the 2p orbitals be strictly filled at $U=0$, and let the valence edge be nondegenerate at its wavevector, with no competing maximum of different weight and with nonzero curvature in every direction of $k$ (at a quartic maximum where the weight varies linearly with $k$, the remainder in parts 1 and 3 is of order $U^{4/3}$ instead of $U^2$). On the self-consistent solution that keeps the density matrix of $U=0$:

1. $\Delta E_v^{\rm ox}=-\tfrac12Uw+O(U^2)$.
2. $-\tfrac12Uw\le\Delta E_v^{\rm ox}\le0$ for every $U>0$.
3. $\Delta\mathrm{VBO}=\tfrac12Uw+O(U^2)$ and $\Delta\mathrm{CBO}=0$.

## Lemma 1: the potential

*The correction adds the operator $\hat V=\sum_{Imm'}|Im\rangle U(\tfrac12\delta_{mm'}-n^I_{mm'})\langle Im'|$. For strict filling it is $-\tfrac U2P$.*

*Proof.* Vary $n$ on one atom and use the cyclic property of the trace:

$$dE_U=\frac U2\mathrm{Tr}(dn-dn\,n-n\,dn)=\mathrm{Tr}\left[U\left(\tfrac12-n\right)dn\right].$$

Since $dn_{mm'}=\langle Im|d\rho|Im'\rangle$, this equals $\mathrm{Tr}(\hat V d\rho)$ with the stated $\hat V$, and the operator multiplying $d\rho$ is what enters the mean-field Hamiltonian. Setting $n=1$ gives $U(\tfrac12-1)=-\tfrac U2$. ∎

The energy is zero at $n=1$ but its slope is not, and an orbital energy measures the slope. A total energy shows the same thing. Take one corrected orbital in each of $N$ cells and remove one electron from the Bloch state $\psi_v$, keeping the other orbitals fixed. Each occupation falls to $1-w/N$, so

$$E_U=N\,\frac U2\left(1-\frac wN\right)\frac wN=\frac{Uw}2\left(1-\frac wN\right).$$

Removal costs an extra $Uw/2$ as $N\to\infty$, which is an edge lowered by $Uw/2$. If instead the hole empties a single orbital, that orbital has $n=0$ and $E_U=0$. The edge shift therefore applies to a spread-out hole and must not be carried over to a trapped one.

## Lemma 2: no charge moves

*For strict filling, the density matrix at $U=0$ remains a self-consistent solution for every $U>0$, and the empty levels do not move.*

*Proof.* From $\rho|Im\rangle=|Im\rangle$ follow $\rho P=P$ and, by taking the adjoint, $P\rho=P$. Hence $P$ has no matrix elements between occupied and empty states, and it gives zero on every empty state. Keep $\rho$ fixed for the moment. The Hamiltonian $H[\rho]-\tfrac U2P$ then has separate occupied and empty blocks. The empty block is unchanged. The occupied block is lowered or left alone, because $-\tfrac U2P$ has no positive eigenvalue. The gap cannot close, and the same space is filled again. The new $\rho$ equals the old one, so $H[\rho]$ and $n=1$ are unchanged too, and the assumption made at the start is consistent. ∎

The lemma covers the Hartree potential, the exchange-correlation potential and the interface dipole together, since all follow from $\rho$. A matrix with nine levels, five of them occupied, illustrates it. With $U=4$ eV on three orbitals inside the occupied space, the density matrix changes by $10^{-15}$, which is rounding error. When a single corrected orbital is tilted by 0.3 rad out of that space, the largest change is 0.045.

## Proof of the theorem

**Part 1.** By Lemma 2 the perturbation is just $V=-\tfrac U2P$. It conserves the wavevector $k$, so first hold $k$ at the edge. Write the perturbed state as $\psi_v+\sum_ja_j\psi_j$, where $j$ runs over the other states at the same $k$. Projecting the eigenvalue equation on $\psi_v$ and on $\psi_j$ gives

$$\lambda=E_v+V_{vv}+\sum_jV_{vj}a_j,$$

$$(\lambda-\varepsilon_j)a_j=V_{jv}+\sum_iV_{ji}a_i .$$

The second equation shows that $a_j=V_{jv}/(E_v-\varepsilon_j)+O(U^2)$. The sum in the first equation is thus of order $U^2$, and

$$\lambda=E_v-\frac U2\langle\psi_v|P|\psi_v\rangle+O(U^2)=E_v-\frac{Uw}2+O(U^2).$$

Now let the edge move by $q$ in $k$. The formulas are written for one dimension; in three, $q$ and $w'$ become vectors and $c$ a positive matrix, and the orders in $U$ are the same. Let $c=|d^2E/dk^2|$ be the curvature at the maximum and $w'=dw/dk$. Near the edge

$$\lambda(q)=E_v-\frac{cq^2}2-\frac U2(w+w'q)+\dots$$

Setting the derivative to zero gives $q=-Uw'/(2c)$. Inserting it, the two terms in $q$ add up to $(U/2)^2w'^2/(2c)$, which is again of order $U^2$. This proves part 1, and it also supplies the second-order term:

$$\Delta E_v^{(2)}=\left(\frac U2\right)^2\left[\sum_j\frac{|P_{jv}|^2}{E_v-\varepsilon_j}+\frac{w'^2}{2c}\right].$$

The sum contains only occupied $j$, because $P_{jv}=0$ for empty ones. No term is negative; a term can vanish, as the last one does at an edge where $w'=0$.

**Part 2.** The edge is the largest expectation value in the occupied space:

$$E_v(U)=\max_\psi\left[\langle\psi|H|\psi\rangle-\frac U2\langle\psi|P|\psi\rangle\right].$$

Using the old edge state as a trial gives $E_v(U)\ge E_v-Uw/2$. Dropping the second term, which is never positive, gives $E_v(U)\le E_v$.

**Part 3.** By Lemma 2 the potential step across the interface is fixed, and so are the silicon edges and the oxide conduction edge. In $\mathrm{VBO}=E_v^{\rm Si}-E_v^{\rm ox}$ only the second term moves. The minus sign turns $-Uw/2$ into $+Uw/2$. ∎

**Remark (degenerate edge).** If several states share the edge at one $k$, first-order theory diagonalizes $-\tfrac U2P$ among them. The highest resulting level is the new edge, and it belongs to the smallest eigenvalue of $P$ in that set. In the nine-level matrix the two edge states have eigenvalues 0.069 and 0.999. The computed slope is $-0.035$, which is half the smaller one. An average weight would give a badly wrong answer. Likewise, among equal maxima at different $k$, the one with the smallest weight becomes the edge.

## Example: strictly filled orbitals

The oxide is a chain with one 2s level at $-16$ eV and one 2p level at 0 eV on each oxygen, and an empty metal d level at 7 eV between oxygens. With $k$ in radians per cell, the 2p band is $0.6\cos k$ eV, and its coupling to 2s has magnitude $4|\sin k|$ eV. There is no p–d coupling in this case, so $n=1$. Silicon is a chain with alternating hoppings of 2.0 and 1.4 eV, which gives a gap of $2(2.0-1.4)=1.2$ eV. At the interface it is coupled to the metal d orbital alone.

The edge lies at $k=1.246$, where $\cos k=0.319$ and $\sin^2k=0.898$. The 2p and 2s levels there differ by $16+0.19=16.19$ eV. The two resulting bands are separated by

$$\Delta=\sqrt{16.19^2+4\times16\times0.898}=17.88\ \mathrm{eV}.$$

For a two-level problem the weight of the upper state on the upper level is

$$w=\frac12\left(1+\frac{16.19}{17.88}\right)=0.953 .$$

With $U=4$ eV the first-order shift is

$$-\frac{4\times0.953}2=-1.906\ \mathrm{eV}=-0.0700\ \mathrm{Ha}.$$

Direct diagonalization gives $-1.893$ eV. The valence offset rises from 2.565 to 4.458 eV, a change of 1.893 eV, while the conduction offset stays fixed.

The difference of 0.0124 eV can be traced. In a two-level problem $|P_{sv}|^2=w(1-w)$, so band mixing contributes

$$\frac{4\times0.953\times0.0472}{17.88}=0.0101\ \mathrm{eV}.$$

Motion of the edge in $k$ adds 0.0011 eV, for a total of 0.0112 eV. The remaining tenth or so is mostly third order. In the equation for $a_s$, the denominator is $\lambda-\varepsilon_s-V_{ss}$. With $V_{vv}=-\tfrac U2w$ and $V_{ss}=-\tfrac U2(1-w)$, it becomes, to first order in $U$,

$$\Delta-\frac U2(2w-1)=17.88-1.81=16.07\ \mathrm{eV}.$$

The mixing term grows to $0.0101\times17.88/16.07=0.0112$ eV, and the sum to 0.0123 eV. The correction brings the 2p band closer to 2s, and the two then repel more strongly.

## Proposition: partly filled orbitals

In an oxide with p–d bonding, some 2p character lies in the empty bands and $n<1$. Let $n^I$ be $n$ times the unit matrix on every oxygen in the oxide interior. Then, to first order in $U$,

$$\Delta E_v=U\left(\tfrac12-n\right)w+\langle\psi_v|\delta v|\psi_v\rangle,\qquad \delta v=(1-KX)^{-1}KXV .$$

Here $V$ is the Hubbard potential at the starting occupations, $X$ gives the density response to a potential, and $K$ gives the potential produced by a density change.

*Proof.* Lemma 1 gives the direct term. The occupations themselves change by $O(U)$, which alters $V$ by $O(U^2)$ and may be ignored here. The density responds to the total perturbation, $\delta N=X(V+\delta v)$, and produces $\delta v=K\delta N$. Eliminating $\delta N$ gives $(1-KX)\delta v=KXV$.

To find $X$ for real orbitals, note that a potential $u$ mixes into each occupied state $o$ an amplitude $\langle e|u|o\rangle/(\varepsilon_o-\varepsilon_e)$ of each empty state $e$. Mixing among occupied states leaves their total density unchanged. The density on orbital $i$ changes by twice the product of the old coefficient and the new part, and there are two spins:

$$X_{ij}=4\sum_{oe}\frac{c_{io}c_{ie}c_{jo}c_{je}}{\varepsilon_o-\varepsilon_e}. \qquad ∎$$

For strict filling $V$ has no occupied–empty elements, so $XV=0$ and $\delta v=0$, in agreement with Lemma 2. Otherwise the response is in general of the same order in $U$ as the direct term and cannot be dropped as a higher-order detail. The direct term also changes sign at $n=\tfrac12$: below half filling it raises the state.

The offset needs the potential change in silicon as well:

$$\Delta\mathrm{VBO}=-U\left(\tfrac12-n\right)w-\left(\langle\psi_v|\delta v|\psi_v\rangle-\delta v_{\rm Si}\right).$$

## Example: p–d bonding and a bonded interface

Now each 2p orbital couples to its two metal neighbours with hoppings $\pm1.2$ eV, and silicon is bonded to the first 2p orbital by 1.0 eV. The slab has 30 silicon cells and 14 oxygen planes. For planes $i$ and $j$ at positions $x_i$ and $x_j$,

$$K_{ij}=-\frac{e^2|x_i-x_j|}{2\epsilon_0A}+g\,\delta_{ij},$$

with area $A=0.15$ nm² per chain and a short-range repulsion $g=6$ eV. Silicon sites (level 4.2 eV) are 0.136 nm apart, oxygen and metal planes 0.20 nm apart, and the first oxygen plane lies 0.20 nm from the last silicon site. These distances are chosen, and the results depend on them: a Si–O distance of 0.1 or 0.3 nm moves the self-consistent valence-offset change found below from 1.29 eV to 1.39 or 1.20 eV. The slab at $U=0$ is taken as already self-consistent, and only changes from it are followed.

The starting values are $n=0.951$ and $w=0.933$. For $U=4$ eV the contributions to the valence-offset change are:

- The filled-orbital formula gives $4\times0.933/2=1.87$ eV.
- The true occupation reduces the direct term to $4\times0.451\times0.933=1.68$ eV.
- The first-order response raises the oxide edge relative to silicon by 0.52 eV, leaving 1.17 eV (before rounding, $1.684-0.517=1.167$).
- The self-consistent slab gives 1.29 eV, so higher orders add 0.12 eV.

The filled-orbital formula thus exceeds the self-consistent result by about 45% of the latter, although the orbitals are 95% full. The larger part of the reduction comes from charge response, and the share of that response that reaches the valence offset is set by the interface. The attractive Hubbard potential draws electrons to oxygen: 0.024 per plane in the middle of the oxide, and, to first order, about 0.012 from silicon across the Si–O bond. With that bond removed the mid-oxide transfer is the same, but the first-order response falls from 0.52 to 0.07 eV and the self-consistent offset change is 1.64 eV, which the filled-orbital formula exceeds by only 14%. For this oxygen-terminated slab, the small transfer from silicon changes the interface dipole and supplies most of the 0.52 eV. The split depends on the termination: with a metal plane facing silicon and no interface bond, the metal-to-oxygen transfer alone gives a first-order response of 0.56 eV and a self-consistent offset change of 1.22 eV. The opening of the oxide gap, $\Delta\mathrm{VBO}+\Delta\mathrm{CBO}=1.15$ eV, is the same in all these cases; it depends instead on the interaction inside the oxide, and is 1.40 eV for $g=0$ and 0.97 eV for $g=12$ eV. At small $U$ the response formula gives an offset slope of 0.2918 per unit $U$, and the self-consistent slab gives 0.2920.

The higher orders can now have the opposite sign to those of the filled case. With the electrostatic potential held fixed, the edge moves by $-1.74$ eV, further than the direct term of $-1.68$ eV. Two second-order effects push it down: the occupation increases, which deepens $U(\tfrac12-n)$, and the edge can now mix with empty states above it, for which $E_v-\varepsilon_j<0$. The first gives $-0.060$ eV and the second $-0.014$ eV. The second is more than cancelled by mixing with 2s and the remaining terms ($+0.020$ eV together), so at fixed electrostatics the reversed sign is due to the change of occupation. This does not account for the 0.12 eV of higher orders in the slab: with the Hubbard potential frozen at the starting occupations, 0.09 eV of it remains. That part is tied to the Si–O bond, since without the bond the frozen value is $-0.01$ eV; the self-consistent transfer from silicon is 0.010 electrons against 0.012 in first order. The bounds in part 2 were proved for strict filling and are not claimed here.

The conduction offset falls by 0.14 eV. At $k=0$ the p–d coupling vanishes, and the conduction edge is a pure metal d state with no direct Hubbard shift. Its change therefore comes entirely from $\delta v$ relative to silicon. In this slab nearly all of it is the short-range term, $g$ times the 0.024 electrons lost by a metal plane, or $-0.15$ eV; the long-range part is $+0.01$ eV, and with $g=0$ the fall is only 0.05 eV. The size and sign of the change also depend on the interface bond: with a Si–O hopping of 0.5 eV the conduction offset falls by 0.39 eV and the valence offset rises by 1.54 eV, and with 1.5 eV the conduction offset rises by 0.13 eV and the valence offset by 1.02 eV.

## The model beside hafnium dioxide on silicon

Hafnium dioxide has a gap of somewhat less than 6 eV and a valence offset on silicon of roughly 3 eV; both are rough values. The model starts near these numbers at $U=0$, with a gap of 6.0 eV and an offset of 2.6 eV in the filled case, and 6.2 and 2.8 eV with p–d bonding. A semilocal calculation would start from a considerably smaller gap. The corrected offset of 4.5 eV in the filled case is therefore far above the real one and is no prediction; the changes are the meaningful output. The real oxide has three 2p orbitals per oxygen, a three-dimensional bond network and hafnium 5d character in its valence band, so strict filling is the assumption that fails first. The model's $n=0.95$ is not taken from hafnium oxide. Real occupations depend on the projectors, and they can be considerably lower and differ among the three orbitals; in the HfO$_2$ molecule, PBE with orthogonalized atomic projectors gives roughly 0.7 to 0.9, with single values moving by up to 0.1 between a double- and a triple-zeta basis and by 0.1 or more between projector schemes. In the model with an oxygen plane facing silicon, p–d bonding alone lowers the change from the estimated 1.87 eV to 1.64 eV, and the Si–O bond at the interface lowers it further to 1.29 eV; with a metal plane facing silicon, p–d bonding alone lowers it to 1.22 eV. The model oxide also screens weakly: its independent-particle dielectric constant is about 1.4, against an optical value of about 4 for hafnium dioxide, while the silicon chain has about 18, against about 12 for silicon. The amount for a real interface depends on its bonding and screening, and needs a self-consistent calculation. Spin–orbit coupling, lattice motion and changes of the exchange-correlation potential in the partly filled case are left out.

Two consequences hold within the first-order theory. For strictly filled orbitals the shift depends on $U$ and the projectors through the product $Uw$, so a value of $U$ fitted with one set of 2p projectors should not be moved to another set with a different edge weight. And a $U$ chosen to close a gap error need not divide the change between the two offsets as the error did: with strict filling the whole change goes to the valence side, whether or not the original error lay there, and with partial filling the division depends on the interface.

The main values are in the numerical output below.

## Table of computed values

```
INPUTS
Hubbard U: 4.0 eV
levels O 2s, O 2p, metal d: -16.0, 0.0, 7.0 eV
hoppings pp, sp, pd: 0.3, 2.0, 1.2 eV
Si level, strong, weak bond: 4.2, 2.0, 1.4 eV
interface link, short-range repulsion: 1.0, 6.0 eV
area per chain: 0.15 nm^2; spacings Si, oxide: 0.136, 0.2 nm
slab: 30 Si cells, 14 O planes
GENERIC MATRIX
density-matrix change, filled orbitals: 1.0e-15
density-matrix change, tilted orbital: 0.0449
degenerate edge, projector eigenvalues: 0.0692, 0.9990
degenerate edge, computed slope dE/dU: -0.0346
STRICTLY FILLED 2p
oxide gap at U=0: 5.9649 eV
valence edge at U=0: 1.0351 eV
edge position k: 1.2457 rad per cell
edge 2p weight w: 0.9528
separation of edge from 2s band at same k: 17.8785 eV
first-order edge shift -Uw/2: -1.9057 eV
same in Hartree: -0.07003 Ha
edge shift by diagonalization: -1.8932 eV
second-order term, band mixing: 0.01006 eV
second-order term, edge motion in k: 0.00114 eV
all orders beyond the first: 0.01244 eV
E_U of a hole spread over 400 cells: 1.9011 eV
E_U of a hole emptying one orbital: 0.0000 eV
valence offset at U=0: 2.5649 eV
valence offset with U: 4.4582 eV
valence offset change: 1.8932 eV
conduction offset change: 0.0000 eV
PARTLY FILLED 2p (p-d mixing)
2p occupation per spin n at U=0: 0.9514
edge 2p weight w: 0.9328
filled-orbital estimate -Uw/2: -1.8655 eV
direct term U(1/2-n)w: -1.6840 eV
edge shift, fixed electrostatics: -1.7382 eV
first-order Hartree shift of oxide edge minus Si: 0.5167 eV
first-order offset change with response: 1.1673 eV
offset slope per U, response formula: 0.2918
offset slope per U, self-consistent slab: 0.2920
valence offset at U=0: 2.8137 eV
self-consistent valence offset change: 1.2894 eV
self-consistent conduction offset change: -0.1370 eV
2p occupation per spin with U, mid-oxide: 0.9633
electrons gained by a mid-oxide O plane: 0.0243
residual potential tilt Si, oxide: 8.9e-09, 1.1e-08 eV
```
